# Stability Fields of Three Polymorphs with Linear Gibbs Energies: verification in Python

```python
"""Result under test: three phases with G_i = E_i - T*S_i + P*V_i are each
strictly lowest somewhere in the unrestricted (T, P) plane if the points
(S_i, V_i) are not collinear. Their regions are wedges around one triple point.
E: energy, S: entropy, V: volume, all per formula unit; T: temperature,
P: pressure. The example uses meV, meV/K, cubic angstrom, K, meV/angstrom^3.
Phases: M monoclinic, O polar orthorhombic, T tetragonal, A antipolar.
All material parameters are illustrative round inputs loosely based on hafnia;
the M-T latent heat they imply is well above measured values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, fsolve

FREE = (None, None)


def gibbs(E, S, V, T, P):
    return E - T * S + P * V


def double_area(S, V):
    return (S[1] - S[0]) * (V[2] - V[0]) - (S[2] - S[0]) * (V[1] - V[0])


def triple_point(E, S, V):
    D = double_area(S, V)
    a, s, v = E - E[0], S - S[0], V - V[0]
    return np.array([a[1] * v[2] - a[2] * v[1],
                     a[1] * s[2] - a[2] * s[1]]) / D


def witness_shift(S, V, i, margin):
    j, k = (i + 1) % 3, (i + 2) % 3
    return margin * np.array([V[j] - V[k], S[j] - S[k]]) / double_area(S, V)


def best_margin(E, S, V, i, t_range=FREE, p_range=FREE, cap=1.0):
    """Largest min_j(G_j - G_i), found by search over T and P, capped."""
    others = [j for j in range(len(E)) if j != i]
    rows = [[S[j] - S[i], V[i] - V[j], 1.0] for j in others]
    limits = [E[j] - E[i] for j in others]
    found = linprog([0, 0, -1], A_ub=rows, b_ub=limits,
                    bounds=[t_range, p_range, (None, cap)], method="highs")
    assert found.status == 0, found.message
    return found.x[2]


def wedge_angles(S, V, t_unit, p_unit):
    q = np.column_stack([S * t_unit, V * p_unit])
    result = []
    for i in range(3):
        a, b = q[(i + 1) % 3] - q[i], q[(i + 2) % 3] - q[i]
        cosine = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
        result.append(np.pi - np.arccos(np.clip(cosine, -1, 1)))
    return np.array(result)


def sampled_angles(E, S, V, t_unit, p_unit, count=40000):
    """Angles measured by finding the lowest phase in each direction."""
    centre = triple_point(E, S, V)
    phi = 2 * np.pi * (np.arange(count) + 0.5) / count
    T = centre[0] + t_unit * np.cos(phi)
    P = centre[1] + p_unit * np.sin(phi)
    G = np.array([gibbs(E[i], S[i], V[i], T, P) for i in range(3)])
    return np.bincount(G.argmin(axis=0), minlength=3) * 2 * np.pi / count


# Random non-collinear triples: existence, witnesses, angles, half plane T > 0
rng = np.random.default_rng(7)
present = absent = trials = 0
while trials < 80:
    E, S, V = rng.uniform(-1, 1, (3, 3))
    D = double_area(S, V)
    if abs(D) < 0.05:
        continue
    trials += 1
    centre = triple_point(E, S, V)
    assert np.ptp(gibbs(E, S, V, *centre)) < 1e-10
    assert np.allclose(wedge_angles(S, V, 1, 1),
                       sampled_angles(E, S, V, 1, 1), atol=5e-4)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        assert best_margin(E, S, V, i) > 1 - 1e-6
        G = gibbs(E, S, V, *(centre + witness_shift(S, V, i, 0.3)))
        assert np.allclose([G[j] - G[i], G[k] - G[i]], 0.3, atol=1e-10)
        edge_j = -witness_shift(S, V, j, 1.0)[0]
        edge_k = -witness_shift(S, V, k, 1.0)[0]
        predicted = centre[0] > 0 or max(edge_j, edge_k) > 0
        searched = best_margin(E, S, V, i, t_range=(0, None)) > 1e-6
        assert predicted == searched
        present += searched
        absent += not searched
assert present > 0 and absent > 0

# Collinear triples, including coincident points: the middle phase may vanish
for mix in (0.35, 0.0):
    for chord_gap in (0.3, -0.3):
        S = np.array([0.2, 0.0, 1.1])
        V = np.array([-0.4, 0.0, 0.9])
        E = np.array([0.1, 0.0, 0.7])
        for values in (S, V, E):
            values[1] = (1 - mix) * values[0] + mix * values[2]
        E[1] -= chord_gap
        assert abs(best_margin(E, S, V, 1) - chord_gap) < 1e-6
        if mix > 0:
            assert best_margin(E, S, V, 0) > 1 - 1e-6
            assert best_margin(E, S, V, 2) > 1 - 1e-6

# Worked example, order M, O, T
mev = const.e * 1e-3
gpa = 1e9 * 1e-30 / mev                  # 1 GPa in meV per cubic angstrom
k_b = const.k / mev                      # meV/K
names = ["M", "O", "T"]
E = np.array([0.0, 65.0, 150.0])
S = np.array([0.0, 0.012, 0.075])
V_m = 34.5
V = np.array([0.0, -1.3, -1.7])          # relative to M
centre = triple_point(E, S, V)
assert np.ptp(gibbs(E, S, V, *centre)) < 1e-8
t_unit, p_unit = 1000.0, 10.0 * gpa
angles = wedge_angles(S, V, t_unit, p_unit)
assert np.allclose(angles, sampled_angles(E, S, V, t_unit, p_unit), atol=5e-4)
assert abs(angles.sum() - 2 * np.pi) < 1e-10

t_use = 300.0
G_use = gibbs(E, S, V, t_use, 0.0)
excess_use = G_use[1] - G_use[0]
p_mo = excess_use / (V[0] - V[1])
t_mt = (E[2] - E[0]) / (S[2] - S[0])
G_mt = gibbs(E, S, V, t_mt, 0.0)
least_ambient = G_mt[1] - G_mt[0]
ambient_search = best_margin(E, S, V, 1, (0, None), (0, 0), 1000.0)
assert abs(ambient_search + least_ambient) < 1e-5

# Fourth phase A: can O keep any part of the unrestricted plane?
E_a, S_a, V_a = 35.0, 0.008, -1.35
E3 = np.array([E[0], E_a, E[2]])
S3 = np.array([S[0], S_a, S[2]])
V3 = np.array([V[0], V_a, V[2]])
weights = np.linalg.solve(np.array([np.ones(3), S3, V3]),
                          np.array([1.0, S[1], V[1]]))
assert weights.min() > 0
threshold = weights @ E3
centre3 = triple_point(E3, S3, V3)
E4, S4, V4 = np.append(E3, E[1]), np.append(S3, S[1]), np.append(V3, V[1])
margin4 = best_margin(E4, S4, V4, 3, cap=1000.0)
assert abs(margin4 - (threshold - E[1])) < 1e-5
G4 = gibbs(E4, S4, V4, *centre3)
assert abs(G4[:3].min() - G4[3] - margin4) < 1e-5

# Effects left out of the linear model
bulk = np.array([190.0, 220.0, 200.0])   # GPa
mode_m = 40.0                            # mean vibrational quantum of M, meV
mode = mode_m * np.exp(-S / (9 * k_b))
extra_expansion = np.array([0.0, 0.0, 1e-5])   # 1/K, relative to M


def vibration(T):
    return 9 * (mode / 2 + k_b * T * np.log1p(-np.exp(-mode / (k_b * T))))


def compression(P):
    return -(V_m + V) * P**2 / (2 * bulk * gpa)


def expansion(T, P):
    return P * (V_m + V) * extra_expansion * T


def fuller_gibbs(T, P):
    return E + vibration(T) + P * V + compression(P) + expansion(T, P)


F_hot = vibration(20000.0)
assert np.allclose(F_hot - F_hot[0], -20000.0 * S, atol=0.2)


def mismatch(x):
    G = fuller_gibbs(x[0] * t_unit, x[1] * p_unit)
    return G[1:] - G[0]


root, _, flag, message = fsolve(mismatch, centre / [t_unit, p_unit],
                                full_output=True)
assert flag == 1, message
assert np.abs(mismatch(root)).max() < 1e-6
F_use = vibration(t_use)
vib_error = F_use - F_use[0] + t_use * S
comp = compression(centre[1])
expand = expansion(*centre)

polarization, field = 50.0, 3.0          # uC/cm2, MV/cm
volume_o = (V_m + V[1]) * 1e-30          # m3
field_gain = polarization * 1e-2 * field * 1e8 * volume_o / mev
field_close = field * excess_use / field_gain
breakdown = 4.0                          # MV/cm
eps_step = 10.0
dielectric = (0.5 * const.epsilon_0 * eps_step * (field * 1e8)**2
              * volume_o / mev)
grain, surface_step = 10.0, 0.3          # nm, J/m2
surface = 6 * surface_step / (grain * 1e-9) * volume_o / mev
tension = 2.0                            # equal biaxial film tension, GPa
stress_cost = -2 * tension / 3 * gpa * (V[1] - V[0])

print("Illustrative inputs loosely based on hafnia, per formula unit, relative to M")
for n, e, s, v in zip(names + ["A"], [*E, E_a], [*S, S_a], [*V, V_a]):
    print(f"{n}: E = {e:.0f} meV, S = {s:.3f} meV/K, V = {v:.2f} A^3")
print(f"Volume of M = {V_m:.1f} A^3; 1 GPa = {gpa:.4f} meV/A^3")
print(f"D for M, O, T = {double_area(S, V):.4f} meV A^3/K")
print(f"Triple point M-O-T: T = {centre[0]:.1f} K, P = {centre[1]/gpa:.3f} GPa")
print(f"Triple point P = {centre[1]:.3f} meV/A^3")
print(f"Common G at triple point, relative to M = "
      f"{gibbs(E, S, V, *centre)[1]:.3f} meV")
for i, j in ((0, 1), (1, 2), (0, 2)):
    slope = (S[j] - S[i]) / (V[j] - V[i]) / gpa * 1000
    print(f"Slope dP/dT of {names[i]}-{names[j]} line = {slope:.3f} MPa/K")
print("Angle scales: 1000 K and 10 GPa")
for i in range(3):
    print(f"Wedge angle of {names[i]} = {np.degrees(angles[i]):.2f} deg")
for i in range(3):
    point = centre + witness_shift(S, V, i, 10.0)
    print(f"{names[i]} lowest by 10 meV at {point[0]:.1f} K, "
          f"{point[1]/gpa:.3f} GPa")
print(f"O above M at {t_use:.0f} K, P = 0: {excess_use:.2f} meV")
print(f"M-O equality at {t_use:.0f} K: P = {p_mo/gpa:.3f} GPa")
print(f"M-T equality at P = 0: T = {t_mt:.1f} K")
print(f"Least excess of O for T >= 0, P = 0: {least_ambient:.2f} meV")
print("Weights of M, A, T at the O point = "
      + ", ".join(f"{w:.4f}" for w in weights))
print(f"O needs energy below {threshold:.2f} meV to appear beside M, A, T")
print(f"Least excess of O in whole plane with A = {-margin4:.2f} meV")
print(f"Triple point M-A-T: {centre3[0]:.1f} K, {centre3[1]/gpa:.3f} GPa")
print("Neglected effects, rough inputs and sizes")
print("Bulk moduli M, O, T = " + ", ".join(f"{b:.0f}" for b in bulk) + " GPa")
print(f"Compression at M-O-T triple point: O-M {comp[1]-comp[0]:.2f} meV, "
      f"T-M {comp[2]-comp[0]:.2f} meV")
print(f"Mean vibrational quantum of M = {mode_m:.0f} meV")
print(f"Vibrational correction at 300 K: O-M {vib_error[1]:.2f} meV, "
      f"T-M {vib_error[2]:.2f} meV")
print(f"Extra volume expansion of T = {extra_expansion[2]:.1e} 1/K")
print(f"Expansion term of T at triple point = {expand[2]:.2f} meV")
print(f"Triple point with these three effects: {root[0]*t_unit:.0f} K, "
      f"{root[1]*p_unit/gpa:.2f} GPa")
print(f"Polarization = {polarization:.0f} uC/cm2, field = {field:.1f} MV/cm")
print(f"Field energy gain of O = {field_gain:.2f} meV")
print(f"Field closing O-M gap at 300 K = {field_close:.2f} MV/cm")
print(f"Rough breakdown field = {breakdown:.1f} MV/cm")
print(f"Dielectric term, permittivity step {eps_step:.0f}: "
      f"{dielectric:.2f} meV")
print(f"Grain diameter = {grain:.0f} nm, surface step = "
      f"{surface_step:.1f} J/m2")
print(f"Surface energy difference = {surface:.2f} meV")
print(f"Film tension {tension:.1f} GPa, hydrostatic cost of O = "
      f"{stress_cost:.2f} meV")
print("success")
```

Running it gives:

```
Illustrative inputs loosely based on hafnia, per formula unit, relative to M
M: E = 0 meV, S = 0.000 meV/K, V = 0.00 A^3
O: E = 65 meV, S = 0.012 meV/K, V = -1.30 A^3
T: E = 150 meV, S = 0.075 meV/K, V = -1.70 A^3
A: E = 35 meV, S = 0.008 meV/K, V = -1.35 A^3
Volume of M = 34.5 A^3; 1 GPa = 6.2415 meV/A^3
D for M, O, T = 0.0771 meV A^3/K
Triple point M-O-T: T = 1096.0 K, P = 6.390 GPa
Triple point P = 39.883 meV/A^3
Common G at triple point, relative to M = -0.000 meV
Slope dP/dT of M-O line = -1.479 MPa/K
Slope dP/dT of O-T line = -25.234 MPa/K
Slope dP/dT of M-T line = -7.068 MPa/K
Angle scales: 1000 K and 10 GPa
Wedge angle of M = 153.16 deg
Wedge angle of O = 59.97 deg
Wedge angle of T = 146.87 deg
M lowest by 10 meV at 1147.9 K, 5.081 GPa
O lowest by 10 meV at 875.5 K, 7.949 GPa
T lowest by 10 meV at 1264.6 K, 6.141 GPa
O above M at 300 K, P = 0: 61.40 meV
M-O equality at 300 K: P = 7.567 GPa
M-T equality at P = 0: T = 2000.0 K
Least excess of O for T >= 0, P = 0: 41.00 meV
Weights of M, A, T at the O point = 0.0542, 0.8796, 0.0662
O needs energy below 40.71 meV to appear beside M, A, T
Least excess of O in whole plane with A = 24.29 meV
Triple point M-A-T: 1631.5 K, 2.605 GPa
Neglected effects, rough inputs and sizes
Bulk moduli M, O, T = 190, 220, 200 GPa
Compression at M-O-T triple point: O-M 3.91 meV, T-M 2.24 meV
Mean vibrational quantum of M = 40 meV
Vibrational correction at 300 K: O-M -0.68 meV, T-M -3.94 meV
Extra volume expansion of T = 1.0e-05 1/K
Expansion term of T at triple point = 14.34 meV
Triple point with these three effects: 1334 K, 6.52 GPa
Polarization = 50 uC/cm2, field = 3.0 MV/cm
Field energy gain of O = 31.08 meV
Field closing O-M gap at 300 K = 5.93 MV/cm
Rough breakdown field = 4.0 MV/cm
Dielectric term, permittivity step 10: 0.83 meV
Grain diameter = 10 nm, surface step = 0.3 J/m2
Surface energy difference = 37.30 meV
Film tension 2.0 GPa, hydrostatic cost of O = 10.82 meV
success
```
